**Student:** A silicon hillock has grown epitaxially from the cathode into a 2 nm SiO₂ film, and its current keeps rising at a fixed 3 V. Here are some readings, made up for this exercise and rounded as data are. The clock starts when the current is $I_0=$ 2 µA.

| Run | Ambient temperature (K) | Current reached (µA) | Time (s) |
|---|---|---|---|
| 1 | 350 | 6.32 | 1300 |
| 1 | 350 | 20 | 1820 |
| 2 | 400 | 20 | 90 |

Each time has an independent relative standard uncertainty $\varepsilon=$ 3 %. I take the voltage, thickness, currents and ambient temperatures as exact. Can I get the diffusivity of the atoms from this?

**Lecturer:** You can get its product with the effective charge number, and an activation energy. Let's set up the model first.

Treat the hillock as a column of section $A$, length $t_{ox}$ and atomic density $c$, with the full voltage $V$ across it. The electron wind pushes atoms from the cathode towards the anode with force $ZqV/t_{ox}$. Here $q$ is the elementary charge and $Z>0$ is the magnitude of the effective charge number, taken as constant. With the Einstein relation, the drift velocity is

$$v=\frac{D}{kT}\,\frac{ZqV}{t_{ox}} .$$

Atoms enter at the cathode and none leave at the anode. The added atoms widen the column uniformly at density $c$, so

$$\frac{d}{dt}(cAt_{ox})=cvA .$$

Let the current be proportional to $A$ at fixed voltage. Then

$$\frac{dI}{dt}=I\,\frac{ZqV\,D(T)}{kT\,t_{ox}^2}.$$

**Student:** I object to the factor $I$. The field is fixed, so at a given temperature the atomic flux per unit area is fixed too. Why should the growth speed up?

**Lecturer:** Because the area that takes in the flux grows. Twice the section takes in twice as many atoms per second. At constant temperature that makes the growth exponential, and the time from $I_0$ to $I_f$ is

$$t=\frac{kT\,t_{ox}^2}{ZqVD}\,\ln\frac{I_f}{I_0}.$$

**Student:** Then I can finish this myself. I put $D=D_0e^{-E_a/kT}$ and divide the two full durations:

$$E_a=\frac{k\ln\left[T_2t_1/(T_1t_2)\right]}{1/T_1-1/T_2}.$$

That gives 0.758 eV. Why do more?

**Lecturer:** Because you left out a reading. The current in the first row is $\sqrt{I_0I_f}$, which exponential growth reaches at half the full duration. What would that be?

**Student:** 910 s. The table says 1300 s.

**Lecturer:** The difference is more than five times its standard uncertainty, $\varepsilon\sqrt{t_m^2+t_1^2/4}$, where $t_m$ is the intermediate time. The second half of the logarithmic climb is faster than the first. In our rate equation $Z$, $V$, $t_{ox}$ and $D_0$ are fixed, so within the model the temperature must have changed.

**Student:** You can't just add a temperature rise to rescue the fit.

**Lecturer:** No, it has to come from a heat balance. I assume that the whole power $IV$ crosses a hemisphere of radius $t_{ox}$ at the foot of the column and spreads into a silicon half-space. The heat flow is steady at each instant, the distant silicon stays at the ambient temperature $T_0$, and the column has the temperature of the hemisphere. At radius $r$,

$$IV=-2\pi r^2\kappa\,\frac{dT}{dr},$$

and integrating from $t_{ox}$ to infinity gives

$$T=T_0+\frac{IV}{2\pi\kappa t_{ox}} .$$

For silicon I use $\kappa=$ 130 W/(m K), a value compiled by the Ioffe Institute, and take it as constant. At $I_f$ the rise is 36.7 K.

**Student:** Now the activation energy sits inside an integral. How do I know that two different values won't fit equally well?

**Lecturer:** Write $u=\ln(I/I_0)$ and $L=\ln(I_f/I_0)$. For run $j$, with ambient temperature $T_j$,

$$t_j=\frac{k t_{ox}^2}{ZD_0qV}\,K_j,\qquad K_j=\int_0^L \Theta_j\,e^{E_a/k\Theta_j}\,du,$$

$$\Theta_j(u)=T_j+\frac{I_0Ve^u}{2\pi\kappa t_{ox}} .$$

The ratio removes $ZD_0$:

$$\ln\frac{t_1}{t_2}=\ln K_1-\ln K_2 .$$

Now differentiate with respect to $E_a$:

$$\frac{d\ln K_j}{dE_a}=\frac{\int_0^L e^{E_a/k\Theta_j}du}{k\int_0^L\Theta_j e^{E_a/k\Theta_j}du}\equiv a_j .$$

Since $dt\propto\Theta_je^{E_a/k\Theta_j}du$, $a_j$ is the time average of $1/k\Theta_j$ over the run.

**Student:** And why does that settle uniqueness?

**Lecturer:** Run 1 ends at 387 K, which is still below the ambient temperature of run 2. Hence $a_1>a_2$ whatever $E_a$ is, and $\ln K_1-\ln K_2$ rises steadily with $E_a$. It can match the data at one value at most. Solving numerically gives

$$E_a=\text{0.799}\ \text{eV}.$$

The first duration then fixes the prefactor:

$$ZD_0=\frac{kt_{ox}^2K_1}{qVt_1}=\text{7.10 × 10⁻⁸}\ \text{cm}^2/\text{s}.$$

**Student:** Two durations, two unknowns. Of course it fits.

**Lecturer:** So test it on the intermediate reading, which the fit didn't use. Stop the integral $K_1$ at $L/2$, and the predicted time is 1300 s. It differs from your 1300 s by less than the uncertainty of that reading.

**Student:** Fine. But my times are uncertain by 3 %. Does that make $E_a$ uncertain by 3 % as well?

**Lecturer:** Derive it. Let $\varepsilon_j$ be a small relative error in $t_j$. The ratio equation gives

$$\delta E_a=\frac{\varepsilon_1-\varepsilon_2}{a_1-a_2}.$$

From $\ln(ZD_0)=\ln K_1-\ln t_1+\text{const}$,

$$\delta\ln(ZD_0)=a_1\,\delta E_a-\varepsilon_1=\frac{a_2\varepsilon_1-a_1\varepsilon_2}{a_1-a_2}.$$

For independent errors of equal size, to first order,

$$\sigma_E=\frac{\sqrt2\,\varepsilon}{a_1-a_2},\qquad \sigma_{\ln ZD_0}=\frac{\varepsilon\sqrt{a_1^2+a_2^2}}{a_1-a_2}.$$

The first is 0.011 eV, or 1.3 % of $E_a$. Your constant-temperature value was low by 0.041 eV, more than three times $\sigma_E$.

**Student:** And the second is 0.32. That's a poor return on careful timing. Is the diffusivity useless, then?

**Lecturer:** The prefactor is an extrapolation to $1/T=0$. Ask for $ZD$ at a finite temperature instead. With $x=1/kT$, $\ln(ZD)=\ln(ZD_0)-xE_a$, so

$$\delta\ln(ZD)=\frac{(a_2-x)\varepsilon_1-(a_1-x)\varepsilon_2}{a_1-a_2}.$$

Its variance is proportional to $(a_1-x)^2+(a_2-x)^2$, which is smallest at $x=(a_1+a_2)/2$. There the error becomes $-(\varepsilon_1+\varepsilon_2)/2$, with standard deviation $\varepsilon/\sqrt2$.

**Student:** So the errors in $E_a$ and $ZD_0$ largely cancel there. What temperature is it?

**Lecturer:** 384 K. At that temperature

$$ZD=\text{2.26 × 10⁻¹⁸}\ \text{cm}^2/\text{s},$$

with a relative standard uncertainty of 2.1 %.

**Student:** Can I divide out $Z$ now?

**Lecturer:** Not with these data. Double $Z$ and halve $D_0$, and every predicted time stays the same. Report $E_a$ with its uncertainty, and $ZD$ at 384 K. Both are parameters of this model, under the drift and heat-flow premises we used.